# Linear drift of slab surface energies and its removal by fitting: a numerical check

```python
"""
Result under test: for slabs of N layers, E_N = N*e_s + 2*A*gamma + R_N.
A separate bulk energy e_sep makes (E_N - N*e_sep)/(2A) drift with slope
(e_s - e_sep)/(2A); a straight-line fit of E_N removes this drift.
Model: simple cubic lattice, alternating site energies +-DELTA, hopping -HOP,
one orbital per site, half filling with spin. Energies in eV per surface site.
e_s: bulk energy per layer with the slab's in-plane mesh and continuous k_z.
gamma: surface energy; A: area per surface site; R_N: finite-thickness rest.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

HOP = 1.0            # eV
DELTA = 1.8          # eV, half the bulk gap
SPACING = 0.21       # nm
TEMPERATURE = 800.0  # K
MESH = 6             # in-plane mesh of the slabs
BULK_MESH = 16       # mesh of the separate bulk calculation
AREA = SPACING**2
TO_J_M2 = const.e * 1e18
layers = np.arange(6, 15)


def ring(n):
    m = np.zeros((n, n))
    for i in range(n):
        m[i, (i + 1) % n] = m[(i + 1) % n, i] = 1.0
    return m


def chain(n, outer=1.0):
    bonds = np.ones(n - 1)
    bonds[0] = bonds[-1] = outer
    return np.diag(bonds, 1) + np.diag(bonds, -1)


def hamiltonian(n, vertical, surface_shift=0.0):
    """Real-space supercell: n by n sites per layer."""
    nz = len(vertical)
    plane = np.kron(ring(n), np.eye(n)) + np.kron(np.eye(n), ring(n))
    h = -HOP * (np.kron(np.eye(nz), plane) + np.kron(vertical, np.eye(n * n)))
    z, x, y = np.indices((nz, n, n))
    sign = (1 - 2 * ((x + y + z) % 2)).ravel()
    site = np.full((nz, n, n), DELTA)
    site[0] -= surface_shift
    site[-1] -= surface_shift
    return h + np.diag(sign * site.ravel()), sign


def slab_energy(n, nz, outer=1.0, surface_shift=0.0):
    h, _ = hamiltonian(n, chain(nz, outer), surface_shift)
    levels = np.linalg.eigvalsh(h)
    return 2 * levels[:len(levels) // 2].sum() / n**2


def mode_energy(s, q, delta=DELTA, hop=HOP):
    return -np.sqrt(delta**2 + 4 * hop**2 * (s + np.cos(q))**2)


def plane_sums(n):
    c = np.cos(2 * np.pi * np.arange(n) / n)
    return (c[:, None] + c[None, :]).ravel()


def mesh_bulk(n, hop=HOP):
    q = 2 * np.pi * np.arange(n) / n
    return mode_energy(plane_sums(n)[:, None], q[None, :], hop=hop).mean()


def mode_slab(n, nz, delta=DELTA):
    q = np.pi * np.arange(1, nz + 1) / (nz + 1)
    s = plane_sums(n)[:, None]
    return mode_energy(s, q[None, :], delta).sum() / n**2


def line_average(s, delta=DELTA):
    kink = [np.arccos(-s)] if abs(s) < 0.999 else None
    val = quad(lambda q: mode_energy(s, q, delta), 0, np.pi,
               points=kink, epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    return val / np.pi


def slab_limit(n, delta=DELTA):
    """Bulk energy per layer and twice the surface energy per site."""
    s = plane_sums(n)
    bulk = np.mean([line_average(v, delta) for v in s])
    ends = np.mean(mode_energy(s, 0.0, delta) + mode_energy(s, np.pi, delta))
    return bulk, bulk - ends / 2


# Slab series by diagonalization, and the mode sum checked against it
energies = np.array([slab_energy(MESH, n) for n in layers])
by_modes = np.array([mode_slab(MESH, n) for n in layers])
assert np.allclose(energies, by_modes, atol=1e-9)

# Periodic bulk by diagonalization, with the ionic charge of a site
h_bulk, signs = hamiltonian(MESH, ring(MESH))
levels, vectors = np.linalg.eigh(h_bulk)
half = len(levels) // 2
assert abs(2 * levels[:half].sum() / len(levels) - mesh_bulk(MESH)) < 1e-9
density = 2 * (vectors[:, :half]**2).sum(axis=1)
charge = -np.mean(signs * density)

# Fit against the closed forms
e_slab, two_gamma = slab_limit(MESH)
slope, intercept = np.polyfit(layers, energies, 1)
assert abs(slope - e_slab) < 2e-5
assert abs(intercept - two_gamma) < 1e-4

# Drift with a separately converged bulk energy
e_sep = mesh_bulk(BULK_MESH)
assert abs(e_sep - mesh_bulk(24)) < 1e-5
mismatch = e_slab - e_sep
assert abs(mismatch) > 5e-5
gamma_sep = (energies - layers * e_sep) / (2 * AREA)
drift = np.polyfit(layers, gamma_sep, 1)[0]
assert abs(drift - mismatch / (2 * AREA)) < 2e-5 / (2 * AREA)
gamma_matched = (energies - layers * e_slab) / (2 * AREA)
assert np.ptp(gamma_matched) < 1e-4 / (2 * AREA)
gamma_fit = intercept / (2 * AREA)
gamma_30 = (mode_slab(MESH, 30) - 30 * e_sep) / (2 * AREA)
mismatch_cubic = e_slab - mesh_bulk(MESH)
gamma_dense = slab_limit(24)[1] / (2 * AREA)

# Decay of the finite-thickness rest, from a diagonalized chain
chain_bulk = line_average(0.0)
chain_surface = chain_bulk - mode_energy(0.0, 0.0)


def chain_rest(n):
    h = -HOP * chain(n) + np.diag(DELTA * (-1.0)**np.arange(n))
    total = -np.abs(np.linalg.eigvalsh(h)).sum()
    return total - n * chain_bulk - chain_surface


kappa = np.arcsinh(DELTA / (2 * HOP))
scaled = [abs(chain_rest(n)) * np.sqrt(n + 1) for n in (5, 11)]
decay = np.log(scaled[0] / scaled[1]) / 6
assert abs(decay / (2 * kappa) - 1) < 0.03

# Gapless case on a fixed in-plane mesh: the rest falls only as 1/N
metal_bulk, metal_surface = slab_limit(MESH, 0.0)


def metal_peak(first):
    return max(abs(mode_slab(MESH, n, 0.0) - n * metal_bulk - metal_surface)
               * (n + 1) for n in range(first, first + 12))


peak_thin, peak_thick = metal_peak(20), metal_peak(80)
assert peak_thin > 1e-3 and abs(peak_thick / peak_thin - 1) < 0.1

# Random errors in the slab energies
sigma = 1e-4
rng = np.random.default_rng(4)
noise = rng.normal(0, sigma, (len(layers), 40000))
fit_noise = np.polyfit(layers, noise, 1)[1].std()
last = layers[-1]
pair_noise = (last * noise[-2] - (last - 1) * noise[-1]).std()
spread = ((layers - layers.mean())**2).sum()
fit_law = sigma * np.sqrt(1 / len(layers) + layers.mean()**2 / spread)
pair_law = sigma * np.sqrt(last**2 + (last - 1)**2)
assert abs(fit_noise / fit_law - 1) < 0.03
assert abs(pair_noise / pair_law - 1) < 0.03

# Ionic potential of the missing next layer: reciprocal and direct sums
odd = np.arange(-7, 8, 2)
g = np.hypot(odd[:, None], odd[None, :])
layer_factor = (2 / g * np.exp(-np.pi * g)).sum()
reach = 80
i = np.arange(-reach, reach + 1)
w = np.where(np.abs(i) == reach, 0.5, 1.0) * (1 - 2 * (np.abs(i) % 2))
direct = (np.outer(w, w) / np.sqrt(i[:, None]**2 + i[None, :]**2 + 1)).sum()
assert abs(direct - layer_factor) < 1e-4
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / SPACING
shift = layer_factor * charge * coulomb
gamma_ionic = charge * shift / (2 * AREA)

# Altered faces change the intercept, not the slope
altered = [slab_energy(MESH, n, surface_shift=shift) for n in layers]
slope_alt, intercept_alt = np.polyfit(layers, altered, 1)
assert abs(slope_alt - e_slab) < 5e-5
assert abs(intercept_alt - intercept) > 1e-3

# Repulsion ~ d^-8 balances hopping ~ d^-2 in the bulk; outer layers relax.
# The ionic attraction is left out of this balance; it would raise the repulsion.
step = 1e-4
de_dhop = (mesh_bulk(16, HOP + step) - mesh_bulk(16, HOP - step)) / (2 * step)
repulsion = -2 * HOP * de_dhop / (3 * 8)


def relaxed_energy(x):
    return (slab_energy(MESH, 8, outer=(1 + x)**-2)
            + 2 * repulsion * (1 + x)**-8)


best = minimize_scalar(relaxed_energy, bounds=(-0.1, 0.1), method="bounded",
                       options={"xatol": 1e-5})
assert abs(best.x) < 0.099
gamma_relax = (best.fun - relaxed_energy(0.0)) / (2 * AREA)

# Thermal terms
kt = const.k * TEMPERATURE / const.e
q16 = 2 * np.pi * np.arange(16) / 16
excitation = -mode_energy(plane_sums(16)[:, None], q16[None, :])
thermal = -2 * kt * np.log1p(np.exp(-excitation / kt)).mean()
gamma_vib = 3 * kt * np.log(np.sqrt(5 / 6)) / AREA

print(f"hopping: {HOP:.2f} eV; bulk gap: {2 * DELTA:.2f} eV")
print(f"layer spacing: {SPACING:.3f} nm; area per site: {AREA:.4f} nm^2")
print(f"slab mesh: {MESH}x{MESH}; separate bulk mesh: {BULK_MESH}^3")
print(f"slab layers in fit: {layers[0]} to {layers[-1]}")
for n, en, gs, gm in zip(layers, energies, gamma_sep, gamma_matched):
    if n % 2 == 0:
        print(f"N={n}: E={en:.6f} eV; gamma separate={gs:.5f}, "
              f"matched={gm:.5f} eV/nm^2")
print(f"separate bulk energy: {e_sep:.6f} eV/layer")
print(f"matched bulk energy: {e_slab:.6f} eV/layer")
print(f"fitted bulk energy: {slope:.6f} eV/layer")
print(f"mismatch, matched - separate: {1e3 * mismatch:.4f} meV/layer")
print(f"mismatch to {MESH}^3 bulk mesh: {1e3 * mismatch_cubic:.4f} meV/layer")
print(f"measured drift: {1e3 * drift:.3f} meV/nm^2 per layer")
print(f"predicted drift: {1e3 * mismatch / (2 * AREA):.3f} meV/nm^2 per layer")
print(f"gamma separate at N=30: {gamma_30:.5f} eV/nm^2")
print(f"gamma fitted: {gamma_fit:.5f} eV/nm^2 = "
      f"{gamma_fit * TO_J_M2:.4f} J/m^2")
print(f"gamma closed form, same mesh: {two_gamma / (2 * AREA):.5f} eV/nm^2")
print(f"gamma closed form, 24x24 mesh: {gamma_dense:.5f} eV/nm^2")
print(f"mesh error left in fit: {1e3 * (gamma_fit - gamma_dense):.3f} meV/nm^2")
print(f"layers for 1% drift: {0.01 * gamma_fit / abs(drift):.1f}")
print(f"decay rate: measured {decay:.4f}, predicted {2 * kappa:.4f} per layer")
print(f"gapless peak (N+1)|R|: N=20-31 {peak_thin:.5f}, "
      f"N=80-91 {peak_thick:.5f} eV")
print(f"random error per slab energy: {1e3 * sigma:.2f} meV")
print(f"gamma noise, line fit: {1e3 * fit_noise / (2 * AREA):.3f} meV/nm^2")
print(f"gamma noise, last pair: {1e3 * pair_noise / (2 * AREA):.3f} meV/nm^2")
print(f"model ionic charge: {charge:.4f} e")
print(f"surface site-energy shift: {shift:.4f} eV")
print(f"fitted bulk energy, altered faces: {slope_alt:.6f} eV/layer")
print(f"gamma, altered faces: {intercept_alt / (2 * AREA):.5f} eV/nm^2")
print("Neglected contributions to gamma (rough):")
print(f"  unscreened ionic cleavage: {gamma_ionic:+.4f} eV/nm^2")
print(f"  lost repulsion (no ions): {-repulsion / (2 * AREA):+.4f} eV/nm^2")
print(f"  outer-layer relaxation: {gamma_relax:+.5f} eV/nm^2")
print(f"  outer spacing change: {100 * best.x:+.3f} %")
print(f"  vibrations at {TEMPERATURE:.0f} K: {gamma_vib:+.4f} eV/nm^2")
print(f"bulk electronic thermal term: {thermal:.2e} eV/site")
print("success")
```

Running it gives:

```
hopping: 1.00 eV; bulk gap: 3.60 eV
layer spacing: 0.210 nm; area per site: 0.0441 nm^2
slab mesh: 6x6; separate bulk mesh: 16^3
slab layers in fit: 6 to 14
N=6: E=-16.849534 eV; gamma separate=3.00754, matched=3.03263 eV/nm^2
N=8: E=-22.555203 eV; gamma separate=2.99920, matched=3.03265 eV/nm^2
N=10: E=-28.260874 eV; gamma separate=2.99084, matched=3.03265 eV/nm^2
N=12: E=-33.966545 eV; gamma separate=2.98247, matched=3.03265 eV/nm^2
N=14: E=-39.672215 eV; gamma separate=2.97411, matched=3.03265 eV/nm^2
separate bulk energy: -2.852467 eV/layer
matched bulk energy: -2.852835 eV/layer
fitted bulk energy: -2.852835 eV/layer
mismatch, matched - separate: -0.3688 meV/layer
mismatch to 6^3 bulk mesh: 0.3423 meV/layer
measured drift: -4.180 meV/nm^2 per layer
predicted drift: -4.181 meV/nm^2 per layer
gamma separate at N=30: 2.90721 eV/nm^2
gamma fitted: 3.03264 eV/nm^2 = 0.4859 J/m^2
gamma closed form, same mesh: 3.03265 eV/nm^2
gamma closed form, 24x24 mesh: 3.03167 eV/nm^2
mesh error left in fit: 0.965 meV/nm^2
layers for 1% drift: 7.3
decay rate: measured 1.6237, predicted 1.6177 per layer
gapless peak (N+1)|R|: N=20-31 0.49256, N=80-91 0.49243 eV
random error per slab energy: 0.10 meV
gamma noise, line fit: 1.514 meV/nm^2
gamma noise, last pair: 21.702 meV/nm^2
model ionic charge: 0.7035 e
surface site-energy shift: 0.3222 eV
fitted bulk energy, altered faces: -2.852835 eV/layer
gamma, altered faces: 8.19726 eV/nm^2
Neglected contributions to gamma (rough):
  unscreened ionic cleavage: +2.5697 eV/nm^2
  lost repulsion (no ions): -1.4966 eV/nm^2
  outer-layer relaxation: -0.00232 eV/nm^2
  outer spacing change: -0.674 %
  vibrations at 800 K: -0.4275 eV/nm^2
bulk electronic thermal term: -8.11e-14 eV/site
success
```
